# Landauer's Nucleation Paradox: Barrier of a Half-Spheroidal Domain in BaTiO3: verification in Python

```python
"""Landauer's nucleation paradox.
Result under test: a reversed half-spheroidal domain (base radius r, length l)
on an ideal electrode has the barrier
    U* = pi^2 sigma r* l* / 6,   r* = 5 pi sigma / (16 P E),
which is enormous compared with kT at ordinary coercive fields.
P: spontaneous polarization, E: applied field, sigma: wall energy per area,
eps_a, eps_c: relative permittivities across and along the polar axis,
log_term = ln(2 (l/r) sqrt(eps_a/eps_c)) - 1.
SI units are used inside the program.
"""
import numpy as np
from collections import namedtuple
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq

Model = namedtuple("Model", "P sigma eps_a eps_c E")
KV_PER_CM = 1e5  # V/m


def depolarization_factor(s):
    """Long-axis factor of an isotropic prolate spheroid, aspect ratio s > 1."""
    q = s * s - 1
    return (s * np.arccosh(s) / np.sqrt(q) - 1) / q


def wall_area(r, l):
    """Curved area of a half spheroid; the base on the electrode is no wall."""
    e = np.emath.sqrt(1 - (r / l) ** 2)
    return np.pi * r * r + np.pi * r * l * np.real(np.emath.arcsin(e) / e)


def energy_parts(r, l, m):
    volume = 2 * np.pi * r * r * l / 3
    n = depolarization_factor(l / r * np.sqrt(m.eps_a / m.eps_c))
    return np.array([-2 * m.P * m.E * volume,
                     m.sigma * wall_area(r, l),
                     2 * n * m.P**2 * volume / (epsilon_0 * m.eps_c)])


def closed_form(m):
    """Slender-nucleus pass with the logarithm made self-consistent."""
    r = 5 * np.pi * m.sigma / (16 * m.P * m.E)
    beta = np.pi**2 * m.sigma / 2
    gamma_bare = 4 * np.pi * m.P**2 / (3 * epsilon_0 * m.eps_a)
    log_term = 5.0
    for _ in range(300):
        l = np.sqrt(6 * gamma_bare * log_term * r**3 / beta)
        log_term = np.log(2 * l / r * np.sqrt(m.eps_a / m.eps_c)) - 1
    return r, l, beta * r * l / 3, log_term


def numerical_pass(m):
    """Minimum over shape at fixed volume, then maximum over volume."""
    r0, l0, u0, _ = closed_form(m)
    low, high = np.log(0.4), np.log(l0 / r0) + 4

    def sizes(log_v, log_s):
        r = np.exp((log_v - log_s) / 3)
        return r, r * np.exp(log_s)

    def best_shape(log_v):
        return minimize_scalar(
            lambda x: energy_parts(*sizes(log_v, x), m).sum() / u0,
            bounds=(low, high), method="bounded", options={"xatol": 1e-9})

    center = np.log(r0 * r0 * l0)
    top = minimize_scalar(lambda y: -best_shape(y).fun,
                          bounds=(center - 2, center + 2),
                          method="bounded", options={"xatol": 1e-8})
    shape = best_shape(top.x)
    assert low + 1e-3 < shape.x < high - 1e-3
    assert abs(top.x - center) < 1.99
    r, l = sizes(top.x, shape.x)
    return r, l, shape.fun * u0


base = Model(P=0.25, sigma=0.010, eps_a=2000.0, eps_c=200.0, E=KV_PER_CM)
T = 300.0
kT = k_B * T
r_cf, l_cf, u_cf, log_cf = closed_form(base)

# Electrostatics and geometry from their definitions, short and long nuclei.
# Some integrals are far below 1, so only a relative error target makes sense.
precise = dict(epsabs=0.0, epsrel=1e-9, limit=500)
kappa = base.eps_a / base.eps_c
for s in (3.0, l_cf / r_cf):
    n_formula = depolarization_factor(s * np.sqrt(kappa))
    # Potential on the axis from bound charge and its image, r = 1, l = s,
    # in units of (polarization change) / epsilon_0.
    for fraction in (0.2, 0.5, 0.8):
        z = fraction * s

        def ring(theta):
            rho, h = np.sin(theta), s * np.cos(theta)
            near = 1 / np.sqrt(rho**2 + kappa * (z - h) ** 2)
            image = 1 / np.sqrt(rho**2 + kappa * (z + h) ** 2)
            return 0.5 * rho * np.cos(theta) * (near - image)

        phi = quad(ring, 0, np.pi / 2, points=[np.arccos(fraction)],
                   **precise)[0] / np.sqrt(base.eps_a * base.eps_c)
        assert abs(phi / (n_formula * z / base.eps_c) - 1) < 1e-5
    # Field energy by Fourier integration in the anisotropic medium.
    fourier = quad(lambda u: u * u / (base.eps_a * s * s * (1 - u * u)
                                      + base.eps_c * u * u),
                   0, 1, **precise)[0]
    assert abs(fourier * base.eps_c / n_formula - 1) < 1e-5
    area = quad(lambda t: 2 * np.pi * np.sin(t)
                * np.sqrt(np.cos(t) ** 2 + (s * np.sin(t)) ** 2),
                0, np.pi / 2, **precise)[0]
    assert abs(area / wall_area(1.0, s) - 1) < 1e-7

# Closed form against the pass of the full energy.
r_num, l_num, u_num = numerical_pass(base)
assert abs(u_num / u_cf - 1) < 0.01
assert abs(r_num / r_cf - 1) < 0.05 and abs(l_num / l_cf - 1) < 0.05
step = 1e-4
for a, b in ((1, 0), (0, 1)):
    up = energy_parts(r_num * np.exp(a * step), l_num * np.exp(b * step), base)
    dn = energy_parts(r_num * np.exp(-a * step), l_num * np.exp(-b * step), base)
    assert abs((up.sum() - dn.sum()) / (2 * step * u_num)) < 1e-3
shares = energy_parts(r_num, l_num, base) / u_num
# Freezing the logarithm shifts each term by a relative amount of order 1/log.
assert np.allclose(shares, [-2.5, 3.0, 0.5], atol=0.12)

# Frozen-logarithm error: leading order 1/(20 log^2), next order smaller by
# 1/log. The second, unphysically weak field only makes the logarithm large.
for field in (base.E, 1e-8):
    trial = base._replace(E=field)
    _, _, u_frozen, log_term = closed_form(trial)
    deficit = 1 - numerical_pass(trial)[2] / u_frozen
    assert abs(deficit * 20 * log_term**2 - 1) < 2 / log_term

# Scaling with wall energy (exact) and with field (up to the logarithm).
u_tenth = numerical_pass(base._replace(sigma=base.sigma / 10))[2]
assert abs(u_tenth / u_num * 1000 - 1) < 1e-6
u_plus = numerical_pass(base._replace(E=base.E * 1.05))[2]
u_minus = numerical_pass(base._replace(E=base.E / 1.05))[2]
exponent = np.log(u_plus / u_minus) / (2 * np.log(1.05))
assert -2.6 < exponent < -2.5

# Largest barrier that still allows one event in the chosen area and time.
sites, attempts, sample_area, duration = 1e19, 1e13, 1e-6, 1.0
limit_kT = np.log(sites * attempts * sample_area * duration)
log10_wait = (u_num / kT - np.log(sites * attempts * sample_area)) / np.log(10)

scan = []
for kv in (0.5, 1.0, 2.0, 5.0, 10.0):
    r, l, u = numerical_pass(base._replace(E=kv * KV_PER_CM))
    scan.append((kv, r, l, u / kT))
    assert u / kT > 100 * limit_kT

easy = Model(P=base.P, sigma=base.sigma / 3, eps_a=2 * base.eps_a,
             eps_c=base.eps_c, E=10 * KV_PER_CM)
u_easy = numerical_pass(easy)[2] / kT
assert u_easy > 10 * limit_kT

log_field = brentq(lambda x: np.log(
    numerical_pass(base._replace(E=np.exp(x)))[2] / (kT * limit_kT)),
    np.log(1e6), np.log(3e7), xtol=1e-6)
field_needed = np.exp(log_field)
r_f, l_f, _ = numerical_pass(base._replace(E=field_needed))

sigma_needed = base.sigma * (limit_kT * kT / u_num) ** (1 / 3)
r_s, l_s, u_s = numerical_pass(base._replace(sigma=sigma_needed))
assert abs(u_s / (kT * limit_kT) - 1) < 1e-5

print("INPUTS (round model values)")
print(f"polarization P = {base.P:.2f} C/m^2")
print(f"wall energy sigma = {base.sigma * 1e3:.1f} mJ/m^2")
print(f"permittivities eps_a, eps_c = {base.eps_a:.0f}, {base.eps_c:.0f} (relative)")
print(f"field E = {base.E / KV_PER_CM:.1f} kV/cm")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {kT:.4e} J")
print("CLOSED FORM")
print(f"log term = {log_cf:.3f} (no unit)")
print(f"r* = {r_cf * 1e6:.4f} um")
print(f"l* = {l_cf * 1e6:.2f} um")
print(f"aspect ratio l*/r* = {l_cf / r_cf:.1f} (no unit)")
print(f"barrier U* = {u_cf:.4e} J")
print(f"barrier U*/kT = {u_cf / kT:.3e} (no unit)")
print("FULL SPHEROID ENERGY, NUMERICAL PASS")
print(f"r = {r_num * 1e6:.4f} um")
print(f"l = {l_num * 1e6:.2f} um")
print(f"barrier = {u_num:.4e} J")
print(f"barrier/kT = {u_num / kT:.3e} (no unit)")
print(f"closed form / numerical barrier = {u_cf / u_num:.5f} (no unit)")
print(f"field, wall, depolarization terms / barrier = "
      f"{shares[0]:.3f}, {shares[1]:.3f}, {shares[2]:.3f}")
print(f"local exponent d ln U / d ln E = {exponent:.3f} (no unit)")
print("THERMAL LIMIT")
print(f"site density = {sites:.0e} 1/m^2")
print(f"attempt frequency = {attempts:.0e} 1/s")
print(f"area = {sample_area * 1e6:.1f} mm^2, time = {duration:.1f} s")
print(f"largest usable barrier/kT = {limit_kT:.2f} (no unit)")
print(f"log10(waiting time in s) at E above = {log10_wait:.3e}")
print("FIELD SCAN: E (kV/cm), r (um), l (um), barrier/kT")
for kv, r, l, ratio in scan:
    print(f"{kv:5.1f}  {r * 1e6:.4f}  {l * 1e6:.3f}  {ratio:.3e}")
print("FAVOURABLE CASE")
print(f"sigma = {easy.sigma * 1e3:.2f} mJ/m^2, eps_a = {easy.eps_a:.0f}, "
      f"E = {easy.E / KV_PER_CM:.0f} kV/cm")
print(f"barrier/kT = {u_easy:.3e} (no unit)")
print("WHAT WOULD REACH THE THERMAL LIMIT")
print(f"field needed at full sigma = {field_needed / KV_PER_CM:.0f} kV/cm")
print(f"nucleus there: r = {r_f * 1e9:.2f} nm, l = {l_f * 1e9:.2f} nm")
print(f"sigma needed at 1 kV/cm = {sigma_needed * 1e3:.4f} mJ/m^2")
print(f"reduction factor of sigma = {base.sigma / sigma_needed:.1f} (no unit)")
print(f"nucleus there: r = {r_s * 1e9:.2f} nm, l = {l_s * 1e9:.1f} nm")
print("all good")
```

Running it gives:

```
INPUTS (round model values)
polarization P = 0.25 C/m^2
wall energy sigma = 10.0 mJ/m^2
permittivities eps_a, eps_c = 2000, 200 (relative)
field E = 1.0 kV/cm
temperature T = 300 K
thermal energy kT = 4.1419e-21 J
CLOSED FORM
log term = 4.921 (no unit)
r* = 0.3927 um
l* = 23.14 um
aspect ratio l*/r* = 58.9 (no unit)
barrier U* = 1.4951e-13 J
barrier U*/kT = 3.610e+07 (no unit)
FULL SPHEROID ENERGY, NUMERICAL PASS
r = 0.4017 um
l = 22.58 um
barrier = 1.4921e-13 J
barrier/kT = 3.602e+07 (no unit)
closed form / numerical barrier = 1.00198 (no unit)
field, wall, depolarization terms / barrier = -2.557, 3.000, 0.557
local exponent d ln U / d ln E = -2.557 (no unit)
THERMAL LIMIT
site density = 1e+19 1/m^2
attempt frequency = 1e+13 1/s
area = 1.0 mm^2, time = 1.0 s
largest usable barrier/kT = 59.87 (no unit)
log10(waiting time in s) at E above = 1.565e+07
FIELD SCAN: E (kV/cm), r (um), l (um), barrier/kT
  0.5  0.8019  66.444  2.116e+08
  1.0  0.4017  22.580  3.602e+07
  2.0  0.2013  7.645  6.113e+06
  5.0  0.0808  1.815  5.827e+05
 10.0  0.0405  0.608  9.802e+04
FAVOURABLE CASE
sigma = 3.33 mJ/m^2, eps_a = 4000, E = 10 kV/cm
barrier/kT = 2.582e+03 (no unit)
WHAT WOULD REACH THE THERMAL LIMIT
field needed at full sigma = 180 kV/cm
nucleus there: r = 2.29 nm, l = 6.27 nm
sigma needed at 1 kV/cm = 0.1184 mJ/m^2
reduction factor of sigma = 84.4 (no unit)
nucleus there: r = 4.76 nm, l = 267.5 nm
all good
```
